# Potential conventions and the energy of a charged monolayer: a program that tests the result

```python
# RESULT UNDER TEST
# Two codes treat one charged monolayer with potentials phi_B = phi_A + Delta.
# With E_X = T + integral(rho*phi_X) - W, their energies differ by Q*Delta,
# and E_X + (Q/e)*mu_X is equal in both when mu_X is in the gauge of code X.
# rho: explicit charge (ions + electrons), without the uniform background.
# T: kinetic plus confinement energy; W: field energy of the neutral total.
# Code A: Fourier basis, average potential zero, direct energy.
# Code B: finite differences, mid-vacuum potential zero, band-sum energy.
# Internal units: nm, eV, V, elementary charges; energies per area in eV/nm^2.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import quad, simpson

e = const.e
K = e / const.epsilon_0 * 1e9                 # e/eps0 in V nm
HB = const.hbar**2 / (const.m_e * e) * 1e18   # hbar^2/m_e in eV nm^2
COUL = K / (4 * np.pi)                        # e^2/(4 pi eps0) in eV nm

lattice = 0.32
area = np.sqrt(3) / 2 * lattice**2
donors, electrons = 0.1, 0.2                  # per nm^2
length = 3.0
mass_plane, degeneracy = 0.5, 4
well_depth, well_width, ion_width = 6.0, 0.20, 0.15
dos = degeneracy * mass_plane / (2 * np.pi * HB)
to_cell = 1000 * area                         # eV/nm^2 -> meV per cell


def model_grid(L, M):
    h = L / M
    z = -L / 2 + h * np.arange(M)             # first point is mid-vacuum
    well = -well_depth * np.exp(-z**2 / (2 * well_width**2))
    ions = donors * np.exp(-z**2 / (2 * ion_width**2))
    ions /= ion_width * np.sqrt(2 * np.pi)
    return h, z, well, ions


def iterate(n, h, L, well, ions, kinetic, poisson):
    """Self-consistent Hartree solution with one occupied subband."""
    prob = np.exp(-np.abs(well) * 0) * np.exp(well - well.min()) * 0
    prob = ions / (ions.sum() * h)
    for _ in range(100):
        rho = ions - n * prob
        total = rho - rho.sum() * h / L
        phi = poisson(total)
        levels, vectors = eigh(kinetic + np.diag(well - phi),
                               subset_by_index=[0, 1])
        new = vectors[:, 0]**2 / h
        change = np.max(np.abs(new - prob))
        if change < 1e-10:
            return new, vectors[:, 0], levels, phi, rho, total
        prob = 0.1 * prob + 0.9 * new
    raise AssertionError("self-consistency not reached")


def code_a(n, L=length, M=150, mass_z=1.0):
    h, z, well, ions = model_grid(L, M)
    k = 2 * np.pi * np.fft.fftfreq(M, h)
    kinetic = np.fft.ifft((k**2)[:, None] * np.fft.fft(np.eye(M), axis=0),
                          axis=0).real * HB / (2 * mass_z)
    kinetic = (kinetic + kinetic.T) / 2

    def poisson(total):
        f = np.fft.fft(total)
        f[0] = 0
        f[1:] *= K / k[1:]**2
        return np.fft.ifft(f).real

    prob, vec, levels, phi, rho, total = iterate(
        n, h, L, well, ions, kinetic, poisson)
    T = n * (vec @ kinetic @ vec + np.sum(prob * well) * h) + n**2 / (2 * dos)
    f = np.fft.fft(total) / M
    W = 0.5 * L * K * np.sum(np.abs(f[1:])**2 / k[1:]**2)
    return dict(E=T + W, T=T, W=W, mu=levels[0] + n / dos, levels=levels,
                phi=phi, rho=rho, h=h, z=z, prob=prob, s=rho.sum() * h)


def code_b(n, L=length, M=300):
    h, z, well, ions = model_grid(L, M)
    second = np.zeros((M, M))
    idx = np.arange(M)
    for step, c in ((-2, -1/12), (-1, 4/3), (0, -5/2), (1, 4/3), (2, -1/12)):
        second[idx, (idx + step) % M] += c / h**2
    pinned = second.copy()
    pinned[0] = 0
    pinned[0, 0] = 1
    inverse = np.linalg.inv(pinned)

    def poisson(total):
        source = -K * total
        source[0] = 0                         # potential zero at mid-vacuum
        return inverse @ source

    prob, vec, levels, phi, rho, total = iterate(
        n, h, L, well, ions, -HB / 2 * second, poisson)
    W = 0.5 * np.sum(total * phi) * h
    band = n * levels[0] + n**2 / (2 * dos)
    E = band + np.sum(ions * phi) * h - W
    T = band + n * np.sum(prob * phi) * h
    return dict(E=E, T=T, W=W, mu=levels[0] + n / dos, levels=levels,
                phi=phi, rho=rho, h=h, z=z, prob=prob, s=rho.sum() * h)


def offset_from_moment(r, L):
    m2 = np.sum(r["rho"] * r["z"]**2) * r["h"]
    return K * (r["s"] * L / 24 - m2 / (2 * L))


A, B = code_a(electrons), code_b(electrons)
s = donors - electrons
delta = B["phi"].mean() - A["phi"].mean()
shift = B["E"] - A["E"]
assert abs(A["s"] - s) < 1e-9 and abs(B["s"] - s) < 1e-9

# Energy and level shifts; tolerances cover finite-difference errors.
assert abs(s * delta) > 0.01
assert abs(shift - s * delta) < 3e-6
assert abs(B["mu"] - A["mu"] + delta) < 1e-5
assert abs(offset_from_moment(A, length) - delta) < 1e-5

# Other energy rules give one half of the shift, or none.
half_a = A["T"] + 0.5 * np.sum(A["rho"] * A["phi"]) * A["h"]
half_b = B["T"] + 0.5 * np.sum(B["rho"] * B["phi"]) * B["h"]
half_shift = half_b - half_a
neutral_shift = B["T"] + B["W"] - A["T"] - A["W"]
assert abs(half_shift - s * delta / 2) < 3e-6
assert abs(neutral_shift) < 3e-6

# Offset made by two remote double layers: sum over explicit sheet pairs.
gap_layer = 0.5
tau = delta / (K * gap_layer)
sheets = np.array([-5 - gap_layer, -5, 5, 5 + gap_layer])
sheet_charge = np.array([-tau, tau, tau, -tau])
distance = np.abs(A["z"][:, None] - sheets[None, :])
pair = -K / 2 * (A["rho"] * A["h"]) @ distance @ sheet_charge
assert abs(pair - s * delta) < 1e-8

# Grand energies at the layer's own Fermi level and for a common reservoir.
own_a, own_b = A["E"] + s * A["mu"], B["E"] + s * B["mu"]
assert abs(own_a - own_b) < 5e-6
mu_ref = -4.0                                # measured from mid-vacuum
res_a = A["E"] + s * (mu_ref - A["phi"][0])
res_b = B["E"] + s * (mu_ref - B["phi"][0])
wrong = (B["E"] + s * mu_ref) - (A["E"] + s * mu_ref)
assert abs(res_a - res_b) < 5e-6
number_rule = (B["E"] - electrons * B["mu"]) - (A["E"] - electrons * A["mu"])
assert abs(number_rule - donors * delta) < 6e-6

# A neutral layer has an offset but no energy difference.
A0, B0 = code_a(donors), code_b(donors)
delta0 = B0["phi"].mean() - A0["phi"].mean()
assert abs(delta0) > 1e-4 and abs(B0["E"] - A0["E"]) < 3e-6

# Derivatives with respect to electron density.
dn = 0.002
Ap, Am = code_a(electrons + dn), code_a(electrons - dn)
Bp, Bm = code_b(electrons + dn), code_b(electrons - dn)
slope_a = (Ap["E"] - Am["E"]) / (2 * dn)
slope_b = (Bp["E"] - Bm["E"]) / (2 * dn)
slope_delta = (offset_from_moment(Ap, length)
               - offset_from_moment(Am, length)) / (2 * dn)
assert abs(slope_a - A["mu"]) < 2e-5
assert abs(slope_b - B["mu"] - s * slope_delta) < 3e-5
assert abs(slope_b - B["mu"]) > 0.01

# Charging work in gauge B against the energy of A plus integrated offset.
path = np.linspace(donors, electrons, 5)
runs = [code_b(n) for n in path]
work = simpson([r["mu"] for r in runs], x=path)
integrated = -simpson([r["phi"].mean() for r in runs], x=path)
assert abs(work - (A["E"] - A0["E"]) - integrated) < 1e-5

# Box length and grid.
A6 = code_a(electrons, L=6.0, M=300)
B6 = code_b(electrons, L=6.0, M=600)
delta6 = B6["phi"].mean() - A6["phi"].mean()
growth = A6["E"] - A["E"]
growth_law = K * s**2 * (6.0 - length) / 24
assert abs(growth / growth_law - 1) < 0.03    # omitted finite-width terms
assert abs(B6["E"] - A6["E"] - s * delta6) < 3e-6
own6_a = A6["E"] + s * A6["mu"]
own6_b = B6["E"] + s * B6["mu"]
assert abs(own6_a - own6_b) < 5e-6
fine_a = code_a(electrons, M=300)["E"] - A["E"]
fine_b = code_b(electrons, M=450)["E"] - B["E"]
assert abs(fine_a) < 3e-6 and abs(fine_b) < 3e-6

# In-plane density of states and kinetic energy by counting plane waves.
side, top = 2000.0, 0.05
q = 2 * np.pi / side * np.arange(-300, 301)
plane = HB / (2 * mass_plane) * (q[:, None]**2 + q[None, :]**2)
inside = plane[plane < top]
count = degeneracy * inside.size / side**2
count_energy = degeneracy * inside.sum() / side**2
assert abs(count / (dos * top) - 1) < 0.005
assert abs(count_energy / (count**2 / (2 * dos)) - 1) < 0.01

# Sizes of effects left out of the model.
kT = const.k * 300 / e
fermi = electrons / dos
warm = kT * np.log(np.expm1(fermi / kT))
filled = dos * quad(lambda x: 1 / (np.exp((x - warm) / kT) + 1), 0, 2)[0]
assert abs(filled - electrons) < 1e-7
kF = np.sqrt(4 * np.pi * electrons / degeneracy)
exchange = -2 * kF / np.pi * COUL
chord = quad(lambda t: 2 * kF * np.cos(t) / (2 * np.pi),
             -np.pi / 2, np.pi / 2)[0]
assert abs(exchange + COUL * chord) < 1e-9
thickness = 0.6
x = (np.arange(2000) + 0.5) / 2000 * thickness - thickness / 2
moment_change = thickness**2 / 4 - np.mean(x**2)   # faces minus uniform
polar = moment_change / (2 * length) / (length / 24)
light = code_a(electrons, mass_z=0.5)
light_shift = s * (offset_from_moment(light, length) - delta)
spill = np.sum(A["prob"][np.abs(A["z"]) > 0.8]) * A["h"]
subband = A["levels"][1] - A["mu"]
oxide = abs(s) * K / 3.9 * 10
assert subband > 10 * kT and -B["mu"] > 10 * kT

print(f"In-plane cell area: {area:.5f} nm^2")
print(f"Donor density: {donors*1e14:.2e} cm^-2")
print(f"Electron density: {electrons*1e14:.2e} cm^-2")
print(f"Cell length: {length:.1f} nm")
print(f"Well depth: {well_depth:.1f} eV")
print(f"Well and ion Gaussian widths: {well_width:.2f}, {ion_width:.2f} nm")
print(f"Explicit charge Q per cell: {s*area:.6f} e")
print(f"Explicit charge per area: {s*e*1e20:.4f} uC/cm^2")
print(f"Mid-vacuum potential, code A: {A['phi'][0]:.5f} V")
print(f"Offset Delta = phi_B - phi_A: {delta:.5f} V")
print(f"Offset from moment formula: {offset_from_moment(A, length):.5f} V")
print(f"Thin-sheet part of offset: {K*s*length/24:.5f} V")
print(f"Energy, code A: {A['E']*to_cell:.4f} meV per cell")
print(f"Energy, code B: {B['E']*to_cell:.4f} meV per cell")
print(f"Energy difference B-A: {shift*to_cell:.4f} meV per cell")
print(f"Q times Delta: {s*delta*to_cell:.4f} meV per cell")
print(f"Q times Delta per area: {s*delta:.5f} eV/nm^2")
print(f"Double-layer pair sum: {pair*to_cell:.4f} meV per cell")
print(f"Difference, half rule: {half_shift*to_cell:.4f} meV per cell")
print(f"Difference, with background: {neutral_shift*to_cell:.4f} meV per cell")
print(f"Fermi level, code A: {A['mu']:.5f} eV")
print(f"Fermi level, code B: {B['mu']:.5f} eV")
print(f"Grand energy at own level, A: {own_a*to_cell:.4f} meV per cell")
print(f"Grand energy at own level, B: {own_b*to_cell:.4f} meV per cell")
print(f"Reservoir level from mid-vacuum: {mu_ref:.2f} eV")
print(f"Reservoir level in gauge A: {mu_ref-A['phi'][0]:.5f} eV")
print(f"Reservoir grand energy, A: {res_a*to_cell:.4f} meV per cell")
print(f"Reservoir grand energy, B: {res_b*to_cell:.4f} meV per cell")
print(f"Error with same bare level: {wrong*to_cell:.4f} meV per cell")
print(f"Difference of E-mu*N: {number_rule*to_cell:.4f} meV per cell")
print(f"Neutral-layer offset: {delta0*1000:.3f} mV")
print(f"Neutral energy difference: {(B0['E']-A0['E'])*to_cell:.4f} meV per cell")
print(f"dE_A/dN: {slope_a:.5f} eV")
print(f"dE_B/dN: {slope_b:.5f} eV")
print(f"Q dDelta/dN: {s*slope_delta:.5f} eV")
print(f"Integrated offset energy: {integrated*to_cell:.4f} meV per cell")
print(f"Integrated energy / (Q Delta): {integrated/(s*delta):.4f}")
print(f"Offset in 6 nm cell: {delta6:.5f} V")
print(f"Energy A rise, 3 to 6 nm: {growth*to_cell:.4f} meV per cell")
print(f"Thin-sheet energy rise: {growth_law*to_cell:.4f} meV per cell")
print(f"Own-level grand energy, 6 nm, A: {own6_a*to_cell:.4f} meV per cell")
print(f"Own-level grand energy, 6 nm, B: {own6_b*to_cell:.4f} meV per cell")
print(f"Grid shift A, 150 to 300 points: {fine_a*to_cell:.1e} meV per cell")
print(f"Grid shift B, 300 to 450 points: {fine_b*to_cell:.1e} meV per cell")
print(f"In-plane Fermi energy at 0 K: {fermi*1000:.2f} meV")
print(f"Fermi-level change at 300 K: {(warm-fermi)*1000:.2f} meV")
print(f"Unscreened 2D exchange at Fermi level: {exchange:.3f} eV")
print(f"Faces minus uniform slab, 0.6 nm: {polar*100:.1f} % of thin-sheet offset")
print(f"Q Delta change, normal mass 0.5: {light_shift*to_cell:.4f} meV per cell")
print(f"Electron fraction beyond 0.8 nm: {spill:.1e}")
print(f"Second level above Fermi level: {subband:.3f} eV")
print(f"Mid-vacuum barrier above Fermi level: {-B['mu']:.3f} eV")
print(f"One-sided gate field, permittivity 3.9: {oxide:.2f} MV/cm")
print("OK")
```

It prints:

```
In-plane cell area: 0.08868 nm^2
Donor density: 1.00e+13 cm^-2
Electron density: 2.00e+13 cm^-2
Cell length: 3.0 nm
Well depth: 6.0 eV
Well and ion Gaussian widths: 0.20, 0.15 nm
Explicit charge Q per cell: -0.008868 e
Explicit charge per area: -1.6022 uC/cm^2
Mid-vacuum potential, code A: 0.22397 V
Offset Delta = phi_B - phi_A: -0.22397 V
Offset from moment formula: -0.22397 V
Thin-sheet part of offset: -0.22619 V
Energy, code A: -77.5721 meV per cell
Energy, code B: -75.5860 meV per cell
Energy difference B-A: 1.9862 meV per cell
Q times Delta: 1.9862 meV per cell
Q times Delta per area: 0.02240 eV/nm^2
Double-layer pair sum: 1.9862 meV per cell
Difference, half rule: 0.9931 meV per cell
Difference, with background: -0.0000 meV per cell
Fermi level, code A: -4.09043 eV
Fermi level, code B: -3.86646 eV
Grand energy at own level, A: -41.2978 meV per cell
Grand energy at own level, B: -41.2978 meV per cell
Reservoir level from mid-vacuum: -4.00 eV
Reservoir level in gauge A: -4.22397 eV
Reservoir grand energy, A: -40.1136 meV per cell
Reservoir grand energy, B: -40.1136 meV per cell
Error with same bare level: 1.9862 meV per cell
Difference of E-mu*N: -1.9862 meV per cell
Neutral-layer offset: -2.401 mV
Neutral energy difference: -0.0000 meV per cell
dE_A/dN: -4.09043 eV
dE_B/dN: -3.64502 eV
Q dDelta/dN: 0.22144 eV
Integrated offset energy: 1.0039 meV per cell
Integrated energy / (Q Delta): 0.5055
Offset in 6 nm cell: -0.45126 V
Energy A rise, 3 to 6 nm: 1.9960 meV per cell
Thin-sheet energy rise: 2.0059 meV per cell
Own-level grand energy, 6 nm, A: -43.2825 meV per cell
Own-level grand energy, 6 nm, B: -43.2825 meV per cell
Grid shift A, 150 to 300 points: -4.5e-12 meV per cell
Grid shift B, 300 to 450 points: 5.8e-06 meV per cell
In-plane Fermi energy at 0 K: 47.88 meV
Fermi-level change at 300 K: -4.41 meV
Unscreened 2D exchange at Fermi level: -0.727 eV
Faces minus uniform slab, 0.6 nm: 8.0 % of thin-sheet offset
Q Delta change, normal mass 0.5: -0.0491 meV per cell
Electron fraction beyond 0.8 nm: 6.5e-07
Second level above Fermi level: 2.475 eV
Mid-vacuum barrier above Fermi level: 3.866 eV
One-sided gate field, permittivity 3.9: 4.64 MV/cm
OK
```
